# Choosing an averaging rule for diffusion along random honeycomb grain boundaries: a numerical check

```python
"""Effective diffusivity of a honeycomb grain-boundary network.

Result under test: for bonds of conductance g1 (probability p) and g2,
effective-medium theory (EMT) gives the positive root G of
    G^2 + [g1(2-3p) + g2(3p-1)] G - 2 g1 g2 = 0,
with threshold p=2/3 at g2=0. The true honeycomb threshold is
1-2*sin(pi/18). Kirchhoff solutions on periodic networks test the theory.
Conductances are relative to a fast bond; bond length is 1 in the solver.
M is the bond-node incidence matrix, F the imposed bond drops for two
perpendicular unit fields. Network size n means n*n cells, 2*n*n nodes.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import splu

rng = np.random.default_rng(24681)


def build_network(n):
    cell = np.arange(n*n).reshape(n, n)
    tail = np.tile(cell.ravel(), 3)
    head = n*n + np.concatenate([
        cell.ravel(), np.roll(cell, 1, axis=0).ravel(),
        np.roll(cell, 1, axis=1).ravel()])
    count = 3*n*n
    row = np.arange(count)
    incidence = coo_matrix(
        (np.r_[np.ones(count), -np.ones(count)],
         (np.r_[row, row], np.r_[tail, head])),
        shape=(count, 2*n*n)).tocsr()
    angles = np.deg2rad([90, 210, 330])
    directions = np.column_stack([np.cos(angles), np.sin(angles)])
    return incidence, np.repeat(directions, n*n, axis=0), tail, head


def factor_laplacian(incidence, conductance):
    matrix = (incidence.T @ diags(conductance) @ incidence).tocsc()
    return splu(matrix[1:, 1:].tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))


def solve_network(network, conductance):
    incidence, imposed = network[:2]
    source = -(incidence.T @ (conductance[:, None]*imposed))
    potential = np.zeros(source.shape)
    potential[1:] = factor_laplacian(incidence, conductance).solve(source[1:])
    drops = imposed + incidence @ potential
    effective = np.sum(conductance[:, None]*drops**2)/len(conductance)
    return effective, drops


def emt(p, fast, slow):
    b = fast*(2-3*p) + slow*(3*p-1)
    return (-b + np.sqrt(b*b + 8*fast*slow))/2


def random_bonds(count, p, slow):
    values = np.full(count, slow)
    values[rng.permutation(count)[:round(p*count)]] = 1.0
    return values


def mean_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1)/np.sqrt(len(values))


# Solver and single-bond tests
size = 48
network = build_network(size)
bond_count = 3*size**2
classes = np.repeat([1.0, 2.0, 5.0], size**2)
class_result, class_drops = solve_network(network, classes)
class_formula = (1*2 + 2*5 + 5*1)/(1+2+5)
assert abs(class_result-class_formula) < 1e-9
residual = network[0].T @ (classes[:, None]*class_drops)
assert np.max(np.abs(residual)) < 1e-9

uniform = np.ones(bond_count)
bond = size*size//2 + size//2
unit_current = np.zeros(2*size*size)
unit_current[network[2][bond]] = 1
unit_current[network[3][bond]] = -1
voltage = np.zeros_like(unit_current)
voltage[1:] = factor_laplacian(network[0], uniform).solve(unit_current[1:])
bond_resistance = voltage[network[2][bond]] - voltage[network[3][bond]]
assert abs(bond_resistance-2/3) < 1/size**2

altered = uniform.copy()
altered[bond] = 0.2
altered_drop = solve_network(network, altered)[1][bond, 1]
altered_formula = 1.5/(0.2+0.5)
assert abs(altered_drop-altered_formula) < 3e-3
altered[bond] = 0.0
dilution_slope = (1-solve_network(network, altered)[0])*bond_count
assert abs(dilution_slope-3) < 0.01

# The quadratic is compared with direct solution of zero mean excess drop
for p in (0.2, 0.6, 0.9):
    for slow in (1e-3, 0.2):
        def mean_excess(g):
            return (p*(g-1)/(1+g/2) + (1-p)*(g-slow)/(slow+g/2))
        direct = brentq(mean_excess, slow, 1, xtol=1e-14)
        assert abs(direct-emt(p, 1, slow)) < 1e-10
assert emt(0.66, 1, 0) < 1e-12 and emt(0.67, 1, 0) > 0.009

# Star-triangle matching by enumeration of all open/closed states
roots = np.roots([1, 0, -3, 1])
q_match = next(r.real for r in roots if abs(r.imag) < 1e-9 and 0 < r.real < 1)
true_threshold = 1-2*np.sin(np.pi/18)
assert abs(1-q_match-true_threshold) < 1e-10


def terminal_probabilities(edges, nodes, open_probability):
    result = {}
    for state in itertools.product((0, 1), repeat=3):
        label = list(range(nodes))
        for is_open, (u, v) in zip(state, edges):
            if is_open:
                old, new = label[v], label[u]
                label = [new if x == old else x for x in label]
        key = (label[0] == label[1], label[1] == label[2], label[0] == label[2])
        weight = np.prod([open_probability if s else 1-open_probability
                          for s in state])
        result[key] = result.get(key, 0) + weight
    return result


star = terminal_probabilities([(0, 3), (1, 3), (2, 3)], 4, 1-q_match)
triangle = terminal_probabilities([(0, 1), (1, 2), (2, 0)], 3, q_match)
assert star.keys() == triangle.keys()
assert all(abs(star[k]-triangle[k]) < 1e-10 for k in star)

# Spanning threshold on an open rhombus, found without conductance theory
span_size, span_samples = 80, 150
_, _, span_tail, span_head = build_network(span_size)
ids = np.arange(span_size**2)
keep = np.r_[np.ones(span_size**2, bool), ids >= span_size,
             ids % span_size != 0]
span_tail, span_head = span_tail[keep], span_head[keep]
span_nodes = 2*span_size**2
left = np.arange(span_size)
right = span_nodes-span_size+np.arange(span_size)
thresholds = []
for _ in range(span_samples):
    marks = rng.random(len(span_tail))
    low, high = 0.45, 0.85
    for _ in range(10):
        trial = (low+high)/2
        opened = marks < trial
        graph = coo_matrix((np.ones(opened.sum()),
                            (span_tail[opened], span_head[opened])),
                           shape=(span_nodes, span_nodes))
        labels = connected_components(graph, directed=False)[1]
        if np.intersect1d(labels[left], labels[right]).size:
            high = trial
        else:
            low = trial
    thresholds.append((low+high)/2)
span_mean, span_error = mean_error(thresholds)
# Allowance covers sampling error and the small open-edge size shift
assert abs(span_mean-true_threshold) < 4*span_error+0.001
assert span_mean < 2/3-3*span_error

# Rough typical parameters of a capped columnar copper film near 500 K
edge_nm, width_nm, thickness_nm, path_um = 100.0, 0.5, 200.0, 5.0
fast_D, slow_D, lattice_D = 1e-10, 1e-13, 1e-22
temperature, fast_energy = 500.0, 0.75
contrast = slow_D/fast_D
example_p = 2/3

# Random networks, and paired scatter of boundary lengths at example_p
table = []
length_ratios = []
for p in (0.3, 0.5, 0.6, true_threshold, example_p, 0.7, 0.8, 0.9):
    samples = []
    for _ in range(60 if p == example_p else 24):
        bonds = random_bonds(bond_count, p, contrast)
        value = solve_network(network, bonds)[0]
        samples.append(value)
        if p == example_p and len(length_ratios) < 24:
            lengths = rng.uniform(0.5, 1.5, bond_count)
            length_ratios.append(solve_network(network, bonds/lengths)[0]/value)
    average, error = mean_error(samples)
    table.append((p, average, error, emt(p, 1, contrast)))
by_p = {row[0]: row[1:] for row in table}
critical = by_p[true_threshold]
high_p = by_p[0.9]
assert abs(high_p[0]-high_p[2]) < 0.02
assert critical[0]-critical[2] > 3*critical[1]
assert abs(critical[0]/critical[2]-1) > 3*abs(high_p[0]/high_p[2]-1)
main_G, main_error, main_emt = by_p[example_p]

size_results = []
for other_size, repeats in ((24, 100), (96, 12)):
    other = build_network(other_size)
    values = [solve_network(other, random_bonds(
        3*other_size**2, example_p, contrast))[0] for _ in range(repeats)]
    size_results.append((other_size, *mean_error(values)))
large_G, large_error = size_results[1][1:]
# Five percent allows finite-size bias in addition to sampling error
assert abs(large_G-main_G) < 4*np.hypot(large_error, main_error)+0.05*main_G

# Grain classes impose the junction rule; three classes give mean p=2/3
correlated, fractions = [], []
for _ in range(24):
    grain = rng.integers(0, 3, (size, size))
    next_i, next_j = np.roll(grain, -1, axis=0), np.roll(grain, -1, axis=1)
    fast_bonds = np.concatenate([(next_i != next_j).ravel(),
                                 (grain != next_j).ravel(),
                                 (grain != next_i).ravel()])
    fast_at_node = abs(network[0]).T @ fast_bonds.astype(float)
    assert not np.any(fast_at_node == 1)
    fractions.append(fast_bonds.mean())
    correlated.append(solve_network(
        network, np.where(fast_bonds, 1.0, contrast))[0])
correlated_G, correlated_error = mean_error(correlated)
assert abs(np.mean(fractions)-2/3) < 0.007
assert correlated_G > 1.5*main_G

# Conversion to a film diffusivity and sizes of neglected effects.
# The face ratios count only conduction in parallel with the network. Faces
# also bridge fast clusters: at p=2/3, even faces with slow D raise G by
# about 30 %, far more than their parallel term.
area_fraction = 2*width_nm/(np.sqrt(3)*edge_nm)
all_fast_D = fast_D*width_nm/(np.sqrt(3)*edge_nm)
network_D, emt_D = main_G*all_fast_D, main_emt*all_fast_D
apparent_D = network_D/area_fraction
fill_time = (path_um*1e-4)**2/apparent_D
lattice_depth_nm = np.sqrt(lattice_D*fill_time)*1e7
regime_number = width_nm/(2*lattice_depth_nm)
uptake_ratio = 4*lattice_depth_nm/(np.sqrt(np.pi)*width_nm)
assert regime_number > 1
face_slow = 2*width_nm*slow_D/thickness_nm/network_D
face_fast = 2*width_nm*fast_D/thickness_nm/network_D
boltzmann_eV = constants.k/constants.e
slow_energy = fast_energy+boltzmann_eV*temperature*np.log(fast_D/slow_D)
inverse_change = (1/temperature-1/(temperature+10))/boltzmann_eV
warm_fast = np.exp(fast_energy*inverse_change)
warm_slow = contrast*np.exp(slow_energy*inverse_change)
warm_ratio = emt(example_p, warm_fast, warm_slow)/main_emt
length_ratio, length_error = mean_error(length_ratios)

print(f"Three-class conductance: solver {class_result:.6f}, formula {class_formula:.6f}")
print(f"Uniform bond resistance (fast-bond units): {bond_resistance:.6f}")
print(f"Altered bond g=0.2, drop: solver {altered_drop:.5f}, formula {altered_formula:.5f}")
print(f"Initial dilution slope: {dilution_slope:.5f}")
print(f"Thresholds: EMT {2/3:.6f}, star-triangle {true_threshold:.6f}")
print(f"EMT threshold excess: {100*((2/3)/true_threshold-1):.2f} %")
print(f"Spanning threshold: {span_mean:.5f} +/- {span_error:.5f}")
print(f"Spanning size and samples: {span_size}, {span_samples}")
print(f"Main network: size {size}, nodes {2*size**2}, bonds {bond_count}")
print(f"Slow/fast conductance ratio: {contrast:.1e}")
print("p, network G/g1, standard error, EMT G/g1, network/EMT")
for p, average, error, theory in table:
    print(f"{p:.4f}  {average:.5f}  {error:.5f}  {theory:.5f}  {average/theory:.3f}")
print("Samples per p: 24, except 60 at p=2/3")
for other_size, average, error in size_results:
    print(f"Size {other_size}, p=2/3: G/g1 {average:.5f} +/- {error:.5f}")
print(f"Shift from size 48 to 96: {100*(large_G/main_G-1):.1f} %")
print(f"Film edge, boundary width, thickness: {edge_nm:g}, {width_nm:g}, {thickness_nm:g} nm")
print(f"Lateral path: {path_um:g} um; temperature: {temperature:g} K")
print(f"Fast, slow, lattice D: {fast_D:.1e}, {slow_D:.1e}, {lattice_D:.1e} cm2/s")
print(f"Boundary area fraction: {area_fraction:.5f}")
print(f"All-fast film D_eff: {all_fast_D:.3e} cm2/s")
print(f"Film D_eff, network: {network_D:.3e} cm2/s")
print(f"Film D_eff, EMT: {emt_D:.3e} cm2/s")
print(f"Apparent boundary-filling D: {apparent_D:.3e} cm2/s")
print(f"Filling time scale: {fill_time/3600:.1f} h")
print(f"Lattice diffusion depth in that time: {lattice_depth_nm:.4f} nm")
print(f"Type C number width/(2 depth): {regime_number:.2f}")
print(f"Upper estimate, grain uptake/boundary storage: {uptake_ratio:.3f}")
print(f"Direct lattice/network transport: {lattice_D/network_D:.2e}")
print(f"Two faces/network, parallel term only, faces with slow D: {face_slow:.3f}")
print(f"Two faces/network, parallel term only, faces with fast D: {face_fast:.1f}")
print(f"Length scatter 0.5 to 1.5, G ratio: {length_ratio:.3f} +/- {length_error:.3f}")
print(f"Correlated types: fast fraction {np.mean(fractions):.4f}")
print(f"Correlated types: G/g1 {correlated_G:.4f} +/- {correlated_error:.4f}")
print(f"Correlated/independent G: {correlated_G/main_G:.2f}")
print(f"Activation energies, fast and slow: {fast_energy:.2f}, {slow_energy:.3f} eV")
print(f"EMT D_eff factor for 10 K warmer: {warm_ratio:.3f}")
print("all assertions hold")
```

Running it gives:

```
Three-class conductance: solver 2.125000, formula 2.125000
Uniform bond resistance (fast-bond units): 0.666522
Altered bond g=0.2, drop: solver 2.14233, formula 2.14286
Initial dilution slope: 2.99870
Thresholds: EMT 0.666667, star-triangle 0.652704
EMT threshold excess: 2.14 %
Spanning threshold: 0.65354 +/- 0.00104
Spanning size and samples: 80, 150
Main network: size 48, nodes 4608, bonds 6912
Slow/fast conductance ratio: 1.0e-03
p, network G/g1, standard error, EMT G/g1, network/EMT
0.3000  0.00184  0.00000  0.00182  1.015
0.5000  0.00442  0.00002  0.00396  1.115
0.6000  0.01307  0.00026  0.00951  1.375
0.6527  0.03956  0.00123  0.02816  1.404
0.6667  0.06032  0.00142  0.04422  1.364
0.7000  0.11776  0.00279  0.11612  1.014
0.8000  0.38682  0.00279  0.40356  0.959
0.9000  0.69721  0.00094  0.70115  0.994
Samples per p: 24, except 60 at p=2/3
Size 24, p=2/3: G/g1 0.06505 +/- 0.00201
Size 96, p=2/3: G/g1 0.05935 +/- 0.00158
Shift from size 48 to 96: -1.6 %
Film edge, boundary width, thickness: 100, 0.5, 200 nm
Lateral path: 5 um; temperature: 500 K
Fast, slow, lattice D: 1.0e-10, 1.0e-13, 1.0e-22 cm2/s
Boundary area fraction: 0.00577
All-fast film D_eff: 2.887e-13 cm2/s
Film D_eff, network: 1.741e-14 cm2/s
Film D_eff, EMT: 1.277e-14 cm2/s
Apparent boundary-filling D: 3.016e-12 cm2/s
Filling time scale: 23.0 h
Lattice diffusion depth in that time: 0.0288 nm
Type C number width/(2 depth): 8.68
Upper estimate, grain uptake/boundary storage: 0.130
Direct lattice/network transport: 5.74e-09
Two faces/network, parallel term only, faces with slow D: 0.029
Two faces/network, parallel term only, faces with fast D: 28.7
Length scatter 0.5 to 1.5, G ratio: 1.033 +/- 0.003
Correlated types: fast fraction 0.6667
Correlated types: G/g1 0.1823 +/- 0.0023
Correlated/independent G: 3.02
Activation energies, fast and slow: 0.75, 1.048 eV
EMT D_eff factor for 10 K warmer: 1.504
all assertions hold
```
